**Thermal enhancement of Fowler–Nordheim current: x/sin x and its failure**

Linearizing the tunnelling exponent about the Fermi level gives \(J(T)/J(0)=x/\sin x\), with \(x=\pi ckT\), where \(c\) is the magnitude of the exponent's energy slope and \(b\) is the exponent at the Fermi level. The linearized integral diverges at \(T^*=1/(kc)\). The program asserts that the linearized and full-exponent currents agree with a direct sum over emitter momenta at 300 K, and that the Fermi integral follows its closed form below \(T^*\) and grows with its cutoff at \(T^*\). It also asserts the WKB action and slope, the \(1/b^2\) scaling of what remains after the curvature correction, and the position of the integrand's peak at \(1.2\,T^*\). For a 3.2 eV barrier, an oxide mass of 0.42 \(m_0\) and 8 MV/cm, the output shows \(T^*=782\) K and a factor of 1.291 at 300 K, against 1.299 with the full exponent. The linear factor is 10% too high at 640 K, while the full-exponent factor is still finite, 13.2, at \(T^*\). Further lines size the image force, the exact Airy transmission, a shallow emitter band, and drifts of barrier or field.

## Numerical check

```python
"""Thermal enhancement of Fowler-Nordheim tunnelling from a metal into an oxide.

Result under test: J(T)/J(0) = x/sin(x), x = pi*c*k*T, when the tunnelling
exponent G(u) is replaced by b - c*u about the Fermi level (u = 0).
The linearized integral diverges at T_star = 1/(k*c).
  phi    barrier above the Fermi level (eV)     field  oxide field (V/nm)
  m_ox   oxide mass / free-electron mass        b      G at the Fermi level
  c      -dG/du at the Fermi level (1/eV)       a      c*k*T = T/T_star
  w      c*u, dimensionless energy
The full model keeps G(u) = b*(1 - u/phi)**1.5 and D = 1 above the barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import airy

q, hbar, m0 = const.e, const.hbar, const.m_e
k_ev = const.k / q                              # eV/K
h2m = hbar**2 / (2 * m0) / q * 1e18             # eV nm^2

# Rough typical values for an aluminium gate on SiO2
phi, m_ox, field, thickness = 3.2, 0.42, 0.8, 8.0
fermi_depth = 12.0                              # eV, emitter mass = m0
eps_optical = 2.1
breakdown_field = 1.0                           # V/nm, rough

GL_X, GL_W = np.polynomial.legendre.leggauss(20)


def integrate(func, low, high, width=0.25):
    """Composite Gauss-Legendre quadrature."""
    edges = np.linspace(low, high, int(np.ceil((high - low) / width)) + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1, None] + edges[1:, None]) / 2
    return float(np.sum(half * GL_W * func(mid + half * GL_X)))


def exponent(barrier, f):
    return 4 / 3 * np.sqrt(m_ox / h2m) * barrier**1.5 / f


def slope(barrier, f):
    return 2 * np.sqrt(m_ox * barrier / h2m) / f


def zero_current(barrier, f):
    """Linearized current at T = 0 in A/cm^2."""
    pre = q**3 * (f * 1e9)**2 / (16 * np.pi**2 * hbar * barrier * q)
    return pre * np.exp(-exponent(barrier, f)) * 1e-4


b, c = exponent(phi, field), slope(phi, field)
T_star = 1 / (k_ev * c)
J0 = zero_current(phi, field)


def linear_factor(T):
    x = np.pi * T / T_star
    return x / np.sin(x)


def supply(w, a):
    return -np.minimum(w, 0) if a == 0 else a * np.logaddexp(0, -w / a)


def spectrum(w, a, b_val):
    left = np.maximum(1 - w / (1.5 * b_val), 0)
    return np.exp(b_val * (1 - left**1.5)) * supply(w, a)


def full_current(a, b_val, width=0.25):
    """Current with the full exponent, in units of the linearized J(0)."""
    def func(w):
        return spectrum(w, a, b_val)
    if a == 0:
        return integrate(func, -60, 0, width)
    top = 1.5 * b_val
    return (integrate(func, -60, top, width)
            + integrate(func, top, top + 60, width))


def full_factor(T):
    return full_current(T / T_star, b) / full_current(0, b)


# --- WKB action by quadrature, with or without an image force
def action(u, image):
    """image is the coefficient K of the potential -K/z, in eV nm."""
    s = phi - u
    root = np.sqrt(s**2 - 4 * field * image)
    z1, z2 = (s - root) / (2 * field), (s + root) / (2 * field)

    def func(theta):
        z = (z1 + z2) / 2 - (z2 - z1) / 2 * np.cos(theta)
        height = np.maximum(s - field * z - image / z, 0)
        return np.sqrt(m_ox * height / h2m) * (z2 - z1) / 2 * np.sin(theta)
    return 2 * integrate(func, 0, np.pi, 0.05)


du = 1e-3
assert abs(action(0, 0) / b - 1) < 1e-8
c_numeric = (action(-du, 0) - action(du, 0)) / (2 * du)
assert abs(c_numeric / c - 1) < 1e-6


# --- Fermi integral from its definition, and its divergence at T_star
def fermi_integral(a, high):
    return integrate(lambda w: np.exp(w - np.logaddexp(0, w / a)), -60, high)


for a in (0.15, 0.4, 0.7, 0.9):
    numeric = fermi_integral(a, 40 / (1 / a - 1))
    assert abs(numeric * np.sin(np.pi * a) / (np.pi * a) - 1) < 1e-8
growth = fermi_integral(1.0, 80) - fermi_integral(1.0, 40)
assert abs(growth - 40) < 1e-8      # grows with the cutoff: no finite limit


# --- Current summed over emitter momenta (k_z and k_parallel)
def momentum_current(T, linearized):
    nodes_z, weights_z = np.polynomial.legendre.leggauss(1200)
    nodes_p, weights_p = np.polynomial.legendre.leggauss(200)
    kz_lo = np.sqrt((fermi_depth - 3) / h2m)
    kz_hi = np.sqrt((fermi_depth + 3) / h2m)
    kz = (kz_lo + kz_hi) / 2 + (kz_hi - kz_lo) / 2 * nodes_z[:, None]
    kp_hi = np.sqrt(1.2 / h2m)
    kp = kp_hi / 2 * (1 + nodes_p[None, :])
    energy = h2m * (kz**2 + kp**2) - fermi_depth
    u = energy - h2m * kp**2 / m_ox
    G = b - c * u if linearized else exponent(phi - u, field)
    occupied = np.exp(-np.logaddexp(0, energy / (k_ev * T)))
    weight = (weights_z[:, None] * (kz_hi - kz_lo) / 2
              * weights_p[None, :] * kp_hi / 2)
    total = np.sum(weight * kp * kz * occupied * np.exp(-G))
    return q / (2 * np.pi**2) * hbar / m0 * total * 1e36 * 1e-4


T_room = 300.0
a_room = T_room / T_star
x_room = np.pi * a_room
J_linear = J0 * linear_factor(T_room)
J_full = J0 * full_current(a_room, b)
assert abs(momentum_current(T_room, True) / J_linear - 1) < 1e-6
assert abs(momentum_current(T_room, False) / J_full - 1) < 1e-6


# --- Leading correction from the curvature of the exponent
def second_moment(x):
    return (1 + x / np.tan(x))**2 + 1 + (x / np.sin(x))**2


def remainder(b_val):
    ratio = full_current(a_room, b_val) / linear_factor(T_room)
    return ratio - 1 + second_moment(x_room) / (6 * b_val)


remainder_ratio = remainder(4 * b) / remainder(16 * b)
assert 14 < remainder_ratio < 18   # what is left falls as 1/b^2
M2 = second_moment(x_room)
corrected = linear_factor(T_room) * (1 + (6 - M2) / (6 * b))
assert abs(corrected / full_factor(T_room) - 1) < 0.005

# --- Where the linear expansion fails
T_curv = T_star * (1 - 1 / np.sqrt(3 * b))
T_ten = brentq(lambda T: linear_factor(T) / full_factor(T) - 1.1,
               0.6 * T_star, 0.95 * T_star)
over_curv = linear_factor(T_curv) / full_factor(T_curv)
assert full_factor(T_room) > linear_factor(T_room)
assert T_ten < T_curv < T_star and over_curv > 1.2
factor_star = full_factor(T_star)
fine = full_current(1.0, b, 0.125) / full_current(0, b, 0.125)
shift = abs(fine / factor_star - 1)
assert np.isfinite(factor_star) and shift < 1e-8

# --- Peak of the full integrand above T_star
w_grid = np.linspace(-5, 1.5 * b, 200001)
w_peak = w_grid[np.argmax(spectrum(w_grid, 1.2, b))]
peak_formula = phi * (1 - 1 / 1.2**2)
assert abs(w_peak / c - peak_formula) < 1e-3

# --- Neglected: image force
K_image = q / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9
b_image = action(0, K_image)
c_image = (action(-du, K_image) - action(du, K_image)) / (2 * du)
T_image = 1 / (k_ev * c_image)
x_image = np.pi * T_room / T_image
factor_image = x_image / np.sin(x_image)
assert b - b_image > 1 and abs(T_image / T_star - 1) < 0.05


# --- Neglected: exact transmission of the triangular barrier
def airy_transmission(energy):
    alpha = (m_ox * field / h2m)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * (phi - energy) / field)
    k_in = np.sqrt((fermi_depth + energy) / h2m)
    psi, dpsi = bi + 1j * ai, -alpha * (bip + 1j * aip) / m_ox
    incoming = (psi + dpsi / (1j * k_in)) / 2
    return alpha / (np.pi * m_ox) / (k_in * abs(incoming)**2)


k_f = np.sqrt(fermi_depth / h2m)
kappa = np.sqrt(m_ox * phi / h2m) / m_ox
prefactor = airy_transmission(0) * np.exp(b)
assert abs(prefactor / (4 * k_f * kappa / (k_f**2 + kappa**2)) - 1) < 0.03
c_airy = np.log(airy_transmission(du) / airy_transmission(-du)) / (2 * du)
assert abs(c_airy / c - 1) < 0.03

# --- Neglected: shallow emitter band (Fermi energy held fixed)
shallow_depth, shallow_ratio = 0.2, 0.5


def shallow_current(a):
    m = c * shallow_depth

    def func(w):
        occ = 1.0 if a == 0 else np.exp(-np.logaddexp(0, w / a))
        return occ * np.exp(w) * (1 - np.exp(-shallow_ratio * (w + m)))
    return integrate(func, -m, 0 if a == 0 else 60)


factor_shallow = shallow_current(a_room) / shallow_current(0)
assert factor_shallow > linear_factor(T_room)

# --- Drifts of barrier or field that would mimic the thermal factor
target = J0 * linear_factor(T_room)
d_phi = brentq(lambda d: zero_current(phi - d, field) / target - 1, 0, 0.2)
d_field = brentq(lambda r: zero_current(phi, field * (1 + r)) / target - 1,
                 0, 0.1)
exit_point = phi / field
assert exit_point < thickness

print(f"barrier: {phi:.2f} eV; oxide mass: {m_ox:.2f} m0")
print(f"field: {field * 10:.1f} MV/cm; oxide: {thickness:.1f} nm")
print(f"oxide voltage: {field * thickness:.2f} V")
print(f"tunnel exit at Fermi level: {exit_point:.2f} nm")
print(f"emitter Fermi energy: {fermi_depth:.1f} eV")
print(f"exponent b: {b:.3f}")
print(f"slope c: {c:.3f} 1/eV; 1/c: {1000 / c:.2f} meV")
print(f"kT at 300 K: {1000 * k_ev * T_room:.2f} meV")
print(f"divergence temperature T*: {T_star:.1f} K")
print(f"linearized J(0): {J0:.3e} A/cm2")
print(f"linearized J(300 K): {J_linear:.3e} A/cm2")
print(f"full-exponent J(300 K): {J_full:.3e} A/cm2")
print("T (K), x, x/sin x, full-exponent factor:")
for T in (200, 300, 400, 500, 600, 700):
    print(f"  {T}  {np.pi * T / T_star:.4f}  {linear_factor(T):.4f}"
          f"  {full_factor(T):.4f}")
print(f"M2 at 300 K: {M2:.3f}")
print(f"factor with curvature term, 300 K: {corrected:.4f}")
print(f"remainder ratio, 4b to 16b: {remainder_ratio:.2f}")
print(f"linear factor 10% too high at: {T_ten:.1f} K")
print(f"curvature limit T*(1-1/sqrt(3b)): {T_curv:.1f} K")
print(f"linear/full factor at that limit: {over_curv:.3f}")
print(f"full factor at T*: {factor_star:.3f}")
print(f"its relative shift, panels halved: {shift:.1e}")
print(f"peak at 1.2 T*, numerical: {w_peak / c:.4f} eV")
print(f"peak at 1.2 T*, formula: {peak_formula:.4f} eV")
print(f"image force, optical permittivity: {eps_optical:.1f}")
print(f"  exponent: {b_image:.3f}")
print(f"  current multiplied by exp(b-b_image): {np.exp(b - b_image):.2f}")
print(f"  T*: {T_image:.1f} K; linear factor at 300 K: {factor_image:.4f}")
print(f"Airy transmission / exp(-b): {prefactor:.3f}")
print(f"Airy slope / c: {c_airy / c:.4f}")
print(f"shallow band: {shallow_depth:.1f} eV, mass ratio {shallow_ratio:.1f}")
print(f"  factor at 300 K, unit prefactor: {factor_shallow:.4f}")
print(f"barrier drop mimicking 300 K factor: {1000 * d_phi:.2f} meV")
print(f"field rise mimicking 300 K factor: {100 * d_field:.3f} %")
print(f"rough breakdown field: {10 * breakdown_field:.0f} MV/cm")
print(f"  T* there: {1 / (k_ev * slope(phi, breakdown_field)):.1f} K")
print("all assertions hold")
```

Printed output:

```
barrier: 3.20 eV; oxide mass: 0.42 m0
field: 8.0 MV/cm; oxide: 8.0 nm
oxide voltage: 6.40 V
tunnel exit at Fermi level: 4.00 nm
emitter Fermi energy: 12.0 eV
exponent b: 31.676
slope c: 14.848 1/eV; 1/c: 67.35 meV
kT at 300 K: 25.85 meV
divergence temperature T*: 781.5 K
linearized J(0): 5.396e-07 A/cm2
linearized J(300 K): 6.965e-07 A/cm2
full-exponent J(300 K): 6.800e-07 A/cm2
T (K), x, x/sin x, full-exponent factor:
  200  0.8040  1.1164  1.1199
  300  1.2059  1.2909  1.2987
  400  1.6079  1.6090  1.6213
  500  2.0099  2.2205  2.2217
  600  2.4119  3.6178  3.4613
  700  2.8138  8.7408  6.5072
M2 at 300 K: 4.800
factor with curvature term, 300 K: 1.2991
remainder ratio, 4b to 16b: 15.71
linear factor 10% too high at: 639.5 K
curvature limit T*(1-1/sqrt(3b)): 701.4 K
linear/full factor at that limit: 1.354
full factor at T*: 13.225
its relative shift, panels halved: 1.1e-16
peak at 1.2 T*, numerical: 0.9778 eV
peak at 1.2 T*, formula: 0.9778 eV
image force, optical permittivity: 2.1
  exponent: 29.097
  current multiplied by exp(b-b_image): 13.19
  T*: 770.8 K; linear factor at 300 K: 1.3008
Airy transmission / exp(-b): 1.948
Airy slope / c: 0.9969
shallow band: 0.2 eV, mass ratio 0.5
  factor at 300 K, unit prefactor: 1.4384
barrier drop mimicking 300 K factor: 16.86 meV
field rise mimicking 300 K factor: 0.764 %
rough breakdown field: 10 MV/cm
  T* there: 976.9 K
all assertions hold
```
